# The dipolar hyperfine tensor in reciprocal space and its supercell images: test program

```python
"""Dipolar hyperfine tensor of a periodic spin density.

Result under test (spherical summation, so the G = 0 term is zero):
  D_ij(R) = -4 pi sum_{G != 0} rho_G exp(i G.R) (G_i G_j/G^2 - delta_ij/3)
equals the real-space integral of rho(r) K_ij(r-R) over all cells, where
  K_ij(x) = (3 x_i x_j - x^2 delta_ij)/x^5.
Images of a point spin at the nucleus cancel in cubic cells. An a^-5 error
remains for displaced nuclei and for densities with a quadrupole moment.
Symbols: rho_G Fourier coefficient of the spin density, beta Gaussian
exponent, a and c cell edges, L lattice vector, Q = sum P4(L_z/L)/L^5.
Lengths are in bohr and D is in bohr^-3 for one unpaired electron.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.special import erfc, spherical_jn

IDENTITY = np.eye(3)


def weighted_kernel_sum(x, weight):
    """Sum of weight * K_ij(x) over the rows of x."""
    r = np.linalg.norm(x, axis=1)
    return (3 * (x * (weight / r**5)[:, None]).T @ x
            - IDENTITY * np.sum(weight / r**3))


def lattice_with_edge(vectors, radius=12.0, width=2.5, aspect=1.0):
    """Nonzero lattice vectors and a smooth cutoff, flat near the origin.

    aspect < 1 flattens the cutoff surface along z into a spheroid.
    """
    reach = radius + 5.8 * width
    dual = np.linalg.inv(vectors)
    limits = np.ceil(np.linalg.norm(dual, axis=0) * reach).astype(int)
    axes = [np.arange(-n, n + 1) for n in limits]
    integers = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    integers = integers[np.any(integers != 0, axis=1)]
    points = integers @ vectors
    scaled = np.linalg.norm(points / np.array([1, 1, aspect]), axis=1)
    weight = 0.5 * erfc((scaled - radius) / width)
    return points, weight


def image_tensor(vectors, offset=(0, 0, 0), **edge):
    points, weight = lattice_with_edge(vectors, **edge)
    return weighted_kernel_sum(points - np.array(offset), weight)


def fourth_order_sum(vectors):
    points, weight = lattice_with_edge(vectors)
    r = np.linalg.norm(points, axis=1)
    u = points[:, 2] / r
    p4 = (35 * u**4 - 30 * u**2 + 3) / 8
    return np.sum(weight * p4 / r**5)


def reciprocal_tensor(edges, beta, p_type, nucleus=(0, 0, 0)):
    """G-sum for a unit s-type or p_z-type Gaussian density at the origin."""
    edges = np.array(edges, float)
    limits = np.ceil(np.sqrt(4 * beta * 34) * edges / (2 * np.pi)).astype(int)
    axes = [2 * np.pi / e * np.arange(-n, n + 1)
            for e, n in zip(edges, limits)]
    g = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    g2 = np.sum(g**2, axis=1)
    g, g2 = g[g2 > 1e-12], g2[g2 > 1e-12]
    density = np.exp(-g2 / (4 * beta))
    if p_type:
        density = density * (1 - g[:, 2]**2 / (2 * beta))
    term = density * np.cos(g @ np.array(nucleus, float)) / np.prod(edges)
    return -4 * np.pi * ((g * (term / g2)[:, None]).T @ g
                         - IDENTITY * term.sum() / 3)


# Fourier transform of K inside a ball, by three-dimensional quadrature
ball = 2.0
g_vec = np.array([1.0, 2.0, 2.0])
g_len = np.linalg.norm(g_vec)
node_r, weight_r = np.polynomial.legendre.leggauss(40)
node_u, weight_u = np.polynomial.legendre.leggauss(40)
phi = 2 * np.pi * np.arange(48) / 48
r, u, p = np.meshgrid(ball * (node_r + 1) / 2, node_u, phi, indexing="ij")
s = np.sqrt(1 - u**2)
xyz = np.stack([r * s * np.cos(p), r * s * np.sin(p), r * u], -1).reshape(-1, 3)
volume = (weight_r[:, None, None] * ball / 2 * weight_u[None, :, None]
          * (2 * np.pi / 48) * r**2).ravel()
ball_numeric = weighted_kernel_sum(xyz, volume * np.cos(xyz @ g_vec))
ball_factor = 1 - 3 * spherical_jn(1, g_len * ball) / (g_len * ball)
ball_formula = (-4 * np.pi * ball_factor
                * (np.outer(g_vec, g_vec) / g_len**2 - IDENTITY / 3))
assert np.allclose(ball_numeric, ball_formula, atol=1e-8)
ball_zero = weighted_kernel_sum(xyz, volume)
assert np.max(np.abs(ball_zero)) < 1e-8

# Image sums at the nucleus for three cubic lattices and one tetragonal one
cubic = {
    "sc": np.eye(3),
    "bcc": np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]]) / np.sqrt(3),
    "fcc": np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / np.sqrt(2),
}
cubic_sums = {k: np.max(np.abs(image_tensor(v))) for k, v in cubic.items()}
assert max(cubic_sums.values()) < 1e-7
ratio = 1.5
tetragonal = np.diag([1.0, 1.0, ratio])
tetra_image = image_tensor(tetragonal)
assert abs(tetra_image[2, 2]) > 1
tetra_g = reciprocal_tensor([10, 10, 10 * ratio], 0.5, False)
assert np.allclose(tetra_g * 10**3, tetra_image, atol=1e-6)

# Shape dependence of the G = 0 term: oblate spheroid of a cubic lattice
aspect = 0.5
ecc = np.sqrt(1 - aspect**2)
depol_z = (1 - aspect * np.arcsin(ecc) / ecc) / ecc**2
depol = np.diag([(1 - depol_z) / 2, (1 - depol_z) / 2, depol_z])
spheroid_sum = image_tensor(np.eye(3), radius=16.0, width=3.0, aspect=aspect)
spheroid_formula = -4 * np.pi * (depol - IDENTITY / 3)
assert np.allclose(spheroid_sum, spheroid_formula, atol=1e-6)

# Leading image tensor at a general displaced nucleus in a cubic lattice
q_cubic = fourth_order_sum(np.eye(3))
q_tetra = fourth_order_sum(tetragonal)
shift = 0.01 * np.array([1.0, 2.0, 3.0])
shift_formula = -12 * q_cubic * np.outer(shift, shift)
np.fill_diagonal(shift_formula, 6 * q_cubic * (3 * shift**2 - shift @ shift))
shift_sum = image_tensor(np.eye(3), shift)
assert (np.max(np.abs(shift_sum - shift_formula))
        < 0.01 * np.max(np.abs(shift_formula)))  # next order is relative d^2

# Isolated p_z Gaussian density, integrated from the definition
beta = 0.5
norm = 2 * beta * (beta / np.pi)**1.5
isolated_numeric = dblquad(
    lambda rad, cosine: 2 * np.pi * norm * rad * cosine**2
    * np.exp(-beta * rad**2) * (3 * cosine**2 - 1),
    -1, 1, 0, 12, epsabs=1e-11, epsrel=1e-11)[0]
isolated = 16 * beta**1.5 / (15 * np.sqrt(np.pi))
assert abs(isolated_numeric - isolated) < 1e-9

# Supercell errors against the image prediction
rows = []
for a in (10.0, 14.0, 20.0):
    value = reciprocal_tensor([a, a, a], beta, True)[2, 2]
    predicted = 12 * q_cubic / (beta * a**5)
    assert abs(value - isolated - predicted) < 1e-9
    rows.append((a, value, value - isolated, predicted))
a_t = 10.0
tetra_value = reciprocal_tensor([a_t, a_t, ratio * a_t], beta, True)[2, 2]
tetra_point = tetra_image[2, 2] / a_t**3
tetra_quad = 12 * q_tetra / (beta * a_t**5)
assert abs(tetra_value - isolated - tetra_point - tetra_quad) < 1e-9
slab_term = -8 * np.pi / (3 * a_t**3)

# Compact spin at the origin and a nucleus at distance d along z
a_n, d, beta_s = 20.0, 4.0, 2.0
neighbour = reciprocal_tensor([a_n] * 3, beta_s, False, (0, 0, d))[2, 2]
direct = 2 / d**3
image_exact = image_tensor(np.eye(3), (0, 0, d / a_n))[2, 2] / a_n**3
image_leading = 12 * q_cubic * d**2 / a_n**5
assert abs(neighbour - direct - image_exact) < 1e-9
assert abs(image_leading / image_exact - 1) < 0.1  # next order is (d/a)^2

# Conversion to frequency for g_N = 1 and S = 1/2
g_e = abs(const.physical_constants["electron g factor"][0])
mu_b = const.physical_constants["Bohr magneton"][0]
mu_n = const.physical_constants["nuclear magneton"][0]
bohr = const.physical_constants["Bohr radius"][0]
mhz = const.mu_0 / (4 * np.pi) * g_e * mu_b * mu_n / (const.h * bohr**3) / 1e6

print(f"Ball transform, G=(1,2,2)/bohr, radius {ball:.1f} bohr:")
print(f"  zz quadrature {ball_numeric[2, 2]:.6f}, formula "
      f"{ball_formula[2, 2]:.6f} (dimensionless)")
print(f"  xy quadrature {ball_numeric[0, 1]:.6f}, formula "
      f"{ball_formula[0, 1]:.6f} (dimensionless)")
print(f"  largest element at G=0: {np.max(np.abs(ball_zero)):.1e}")
print("Largest image-tensor element, nearest-neighbour distance = 1:")
for name, size in cubic_sums.items():
    print(f"  {name}: {size:.1e}")
print(f"Tetragonal c/a = {ratio}: S_zz(0) a^3 = {tetra_image[2, 2]:.5f}")
print(f"  same from the G-sum: {tetra_g[2, 2] * 1000:.5f}")
print(f"Spheroid, axis ratio {aspect}: N_zz = {depol_z:.5f}")
print(f"  zz lattice sum {spheroid_sum[2, 2]:.5f}, formula "
      f"{spheroid_formula[2, 2]:.5f} (units a^-3)")
print(f"Q a^5, cubic: {q_cubic:.5f}")
print(f"Q a^5, tetragonal: {q_tetra:.5f}")
print(f"Conversion, g_N=1, S=1/2: 1 bohr^-3 = {mhz:.4f} MHz")
print(f"p_z density, beta = {beta} bohr^-2")
print(f"  isolated D_zz, quadrature: {isolated_numeric:.7f} bohr^-3")
print(f"  isolated D_zz, formula: {isolated:.7f} bohr^-3")
print(f"  isolated T_zz: {isolated * mhz:.4f} MHz")
for a, value, error, predicted in rows:
    print(f"Cubic a = {a:.0f} bohr: D_zz = {value:.7f} bohr^-3")
    print(f"  error {error:.4e}, predicted {predicted:.4e} bohr^-3")
    print(f"  T_zz = {value * mhz:.4f} MHz, relative error "
          f"{100 * error / isolated:.4f} %")
print(f"Tetragonal {a_t:.0f} x {a_t:.0f} x {ratio * a_t:.0f} bohr: "
      f"D_zz = {tetra_value:.7f} bohr^-3")
print(f"  total error {tetra_value - isolated:.4e} bohr^-3")
print(f"  point-dipole part {tetra_point:.4e} bohr^-3")
print(f"  quadrupole part {tetra_quad:.4e} bohr^-3")
print(f"  T_zz = {tetra_value * mhz:.4f} MHz, relative error "
      f"{100 * (tetra_value / isolated - 1):.3f} %")
print(f"Slab G=0 term, cubic a = {a_t:.0f} bohr: {slab_term:.4e} bohr^-3")
print(f"  relative to isolated D_zz: {100 * slab_term / isolated:.3f} %")
print(f"Nucleus at d = {d:.0f} bohr, cubic a = {a_n:.0f} bohr, "
      f"s-type beta = {beta_s} bohr^-2")
print(f"  G-sum D_zz = {neighbour:.7f} bohr^-3")
print(f"  direct 2/d^3 = {direct:.7f} bohr^-3")
print(f"  images, full sum: {image_exact:.4e} bohr^-3")
print(f"  images, leading order: {image_leading:.4e} bohr^-3")
print(f"  direct T_zz = {direct * mhz:.4f} MHz, G-sum T_zz = "
      f"{neighbour * mhz:.4f} MHz")
print("all tests passed")
```

It prints:

```
Ball transform, G=(1,2,2)/bohr, radius 2.0 bohr:
  zz quadrature -1.513403, formula -1.513403 (dimensionless)
  xy quadrature -3.026806, formula -3.026806 (dimensionless)
  largest element at G=0: 8.7e-12
Largest image-tensor element, nearest-neighbour distance = 1:
  sc: 3.6e-14
  bcc: 7.1e-14
  fcc: 9.2e-14
Tetragonal c/a = 1.5: S_zz(0) a^3 = -3.42235
  same from the G-sum: -3.42235
Spheroid, axis ratio 0.5: N_zz = 0.52720
  zz lattice sum -2.43620, formula -2.43620 (units a^-3)
Q a^5, cubic: 3.10823
Q a^5, tetragonal: 1.95320
Conversion, g_N=1, S=1/2: 1 bohr^-3 = 95.5213 MHz
p_z density, beta = 0.5 bohr^-2
  isolated D_zz, quadrature: 0.2127692 bohr^-3
  isolated D_zz, formula: 0.2127692 bohr^-3
  isolated T_zz: 20.3240 MHz
Cubic a = 10 bohr: D_zz = 0.2135152 bohr^-3
  error 7.4597e-04, predicted 7.4597e-04 bohr^-3
  T_zz = 20.3952 MHz, relative error 0.3506 %
Cubic a = 14 bohr: D_zz = 0.2129079 bohr^-3
  error 1.3870e-04, predicted 1.3870e-04 bohr^-3
  T_zz = 20.3372 MHz, relative error 0.0652 %
Cubic a = 20 bohr: D_zz = 0.2127925 bohr^-3
  error 2.3312e-05, predicted 2.3312e-05 bohr^-3
  T_zz = 20.3262 MHz, relative error 0.0110 %
Tetragonal 10 x 10 x 15 bohr: D_zz = 0.2098156 bohr^-3
  total error -2.9536e-03 bohr^-3
  point-dipole part -3.4223e-03 bohr^-3
  quadrupole part 4.6877e-04 bohr^-3
  T_zz = 20.0419 MHz, relative error -1.388 %
Slab G=0 term, cubic a = 10 bohr: -8.3776e-03 bohr^-3
  relative to isolated D_zz: -3.937 %
Nucleus at d = 4 bohr, cubic a = 20 bohr, s-type beta = 2.0 bohr^-2
  G-sum D_zz = 0.0314414 bohr^-3
  direct 2/d^3 = 0.0312500 bohr^-3
  images, full sum: 1.9143e-04 bohr^-3
  images, leading order: 1.8649e-04 bohr^-3
  direct T_zz = 2.9850 MHz, G-sum T_zz = 3.0033 MHz
all tests passed
```
